# Half-order oxidation of silicon and the inverse hyperbolic sine

## The decision: how to rescale an oxidation time

A simulated furnace step grows 20 nm of oxide on silicon in dry oxygen at 760 Torr. The pressure is to be lowered to 7.6 Torr at the same temperature. By what factor must the time be lengthened? If the growth rate follows the square root of the pressure, the factor is 10; if it follows the pressure itself, the factor is 100. For molecular diffusion with a half-order interface reaction, the factor depends on the thickness and lies between these two values. With the parameters used below it is 16, and finding it requires the full relation between time and thickness.

Lengths are in nm and times in min. The oxide is a flat layer of thickness \(x\). Molecular oxygen has concentration \(C_0\) just inside its outer surface and \(C_i\) at the silicon interface. The oxide incorporates \(N\) molecules of O\(_2\) per unit volume, so a molecular flux \(F\) consumed at the interface gives

\[
\frac{dx}{dt}=\frac{F}{N}.
\]

## Simplest case: diffusion costs nothing

Suppose first that the film is so thin that \(C_i=C_0\), and that the reaction obeys \(F=k\sqrt{C_i}\). Then growth is linear:

\[
x=R_0t,\qquad R_0=\frac{k\sqrt{C_0}}{N}.
\]

The square root needs a reason. Let \(a\) be the number of oxygen atoms per unit area at the interface. Molecules dissociate at the rate \(k_dC_i\), pairs of atoms recombine at the rate \(k_ra^2\), and silicon consumes atoms at the rate \(k_aa\), all per unit area. Each dissociation makes two atoms and each recombination removes two, so in the steady state

\[
2k_dC_i-2k_ra^2-k_aa=0,\qquad F=\frac{k_aa}{2}.
\]

The factor 1/2 converts atoms to molecules. If recombination is much faster than consumption, \(2k_ra\gg k_a\), the last term of the balance is small, and

\[
a\simeq\sqrt{\frac{k_dC_i}{k_r}},\qquad
F\simeq k\sqrt{C_i},\qquad
k=\frac{k_a}{2}\sqrt{\frac{k_d}{k_r}} .
\]

In the opposite limit recombination drops out and \(F\simeq k_dC_i\), a first-order reaction. The half order therefore requires dissociation close to equilibrium. The presence of atoms is not enough.

## Adding diffusion

Let the molecules diffuse with constant \(D\), without a field or strain. In quasi-steady diffusion the flux is the same at every depth, so the concentration profile is a straight line. Equating supply and consumption gives

\[
\frac{D(C_0-C_i)}{x}=k\sqrt{C_i}.
\]

Set \(s=\sqrt{C_i/C_0}\) and multiply by \(x/(DC_0)\):

\[
1-s^2=\frac{kx}{D\sqrt{C_0}}\,s .
\]

This suggests the length

\[
L=\frac{2D\sqrt{C_0}}{k},\qquad u=\frac{x}{L},
\]

with which the balance becomes \(s^2+2us-1=0\). The product of its roots is \(-1\), so one root is positive, as a square root of a concentration ratio must be:

\[
s=\sqrt{1+u^2}-u .
\]

Writing \(u=\sinh\theta\) gives \(s=\cosh\theta-\sinh\theta=e^{-\theta}\). The growth rate is therefore

\[
\frac{dx}{dt}=R_0s=R_0\exp\left[-\operatorname{asinh}\frac{x}{L}\right].
\]

As \(x\to0\) the rate returns to \(R_0\), the simple case. For \(x\gg L\), \(s\simeq1/(2u)\), and

\[
\frac{dx}{dt}\simeq\frac{R_0L}{2x}=\frac{B}{2x},\qquad
B=R_0L=\frac{2DC_0}{N}.
\]

The reaction constant has cancelled: diffusion controls the growth, and \(x^2\simeq Bt\) to leading order.

## Integrating the growth law

Since \((\sqrt{1+u^2}-u)(\sqrt{1+u^2}+u)=1\), the reciprocal rate is

\[
\frac{dt}{dx}=\frac{u+\sqrt{1+u^2}}{R_0}
=\frac{x+\sqrt{x^2+L^2}}{B}.
\]

The first term integrates to \(x^2/2\). For the second, define \(I=\int_0^x\sqrt{z^2+L^2}\,dz\) and integrate by parts:

\[
I=x\sqrt{x^2+L^2}-\int_0^x\frac{z^2}{\sqrt{z^2+L^2}}\,dz .
\]

In the remaining integral put \(z^2=(z^2+L^2)-L^2\). It becomes \(I-L^2\int_0^x dz/\sqrt{z^2+L^2}\). The substitution \(z=L\sinh\theta\) turns the last integrand into \(d\theta\), so that integral is \(\operatorname{asinh}(x/L)\). Hence

\[
2I=x\sqrt{x^2+L^2}+L^2\operatorname{asinh}\frac{x}{L}.
\]

For growth from \(x=0\), the oxidation time is

\[
\boxed{t(x)=\frac{1}{2B}\left[x^2+x\sqrt{x^2+L^2}+L^2\operatorname{asinh}\frac{x}{L}\right]}
\]

If the film starts at thickness \(x_i\), the time is \(t(x)-t(x_i)\).

**Thin limit.** Expanding \(\sqrt{1+u^2}=1+u^2/2+\cdots\) in \(dt/dx\) and integrating gives

\[
t=\frac{x}{R_0}+\frac{x^2}{2B}+\frac{x^3}{6BL}+\cdots .
\]

Half of the leading term comes from \(x\sqrt{x^2+L^2}\) and half from the inverse hyperbolic sine. Dropping the latter would nearly halve the predicted time for a thin film.

**Thick limit.** Here \(x\sqrt{x^2+L^2}\simeq x^2+L^2/2\) and \(\operatorname{asinh}u=\ln(u+\sqrt{u^2+1})\simeq\ln2u\), so

\[
t\simeq\frac{x^2}{B}+\frac{L^2}{2B}\left[\ln\frac{2x}{L}+\frac12\right].
\]

For the pure half-order law, the correction to parabolic growth is logarithmic.

## Turning time into thickness

With \(x=L\sinh\theta\), the first two terms in the bracket combine to

\[
L^2\sinh\theta(\sinh\theta+\cosh\theta)
=L^2e^\theta\sinh\theta=\frac{L^2}{2}(e^{2\theta}-1).
\]

Let \(y=e^{2\theta}\), so that \(\theta=\tfrac12\ln y\). The time law becomes

\[
y+\ln y=1+\frac{4Bt}{L^2},\qquad
x=L\sinh\theta=\frac{L(y-1)}{2\sqrt y}.
\]

Exponentiating the first relation gives \(ye^y=\exp(1+4Bt/L^2)\). Thus \(y\) is the principal Lambert function of the right-hand side. At \(t=0\), \(y=1\) and \(x=0\), as required.

## Changing the pressure

Take \(C_0\propto P\), with \(D\), \(k\) and temperature fixed. Then \(R_0\) and \(L\) vary as \(\sqrt P\), while \(B\) varies as \(P\). At fixed thickness, \(du/d\ln P=-u/2\) and \(d\theta/du=1/\sqrt{1+u^2}\). The local pressure order of the rate is therefore

\[
n=\frac{\partial\ln(dx/dt)}{\partial\ln P}
=\frac12-\frac{d\theta}{du}\frac{du}{d\ln P}
=\frac12\left[1+\frac{u}{\sqrt{1+u^2}}\right].
\]

It rises from 1/2 in thin films to 1 in thick ones.

A comparison at fixed time behaves differently. The combination \(L^2/B=2DN/k^2\) does not contain the pressure, so \(y\) depends on time alone and \(x=L(y-1)/(2\sqrt y)\) scales as \(\sqrt P\) at every time, provided growth starts from zero thickness. There is no conflict with \(n\to1\): at fixed time the lower-pressure film is also thinner, whereas \(n\) compares films of equal thickness.

## Numbers for dry oxidation near 1000 °C

Rough typical inputs at 760 Torr are \(C_0=5\times10^{16}\ \mathrm{cm^{-3}}\), \(N=2.2\times10^{22}\ \mathrm{cm^{-3}}\), \(D=7\times10^{-9}\ \mathrm{cm^2/s}\) and \(R_0=1\ \mathrm{nm/min}\). In the working units, \(C_0=5\times10^{-5}\ \mathrm{nm^{-3}}\), \(N=22\ \mathrm{nm^{-3}}\) and \(D=4.2\times10^7\ \mathrm{nm^2/min}\). Thus

\[
B=\frac{2(4.2\times10^7)(5\times10^{-5})}{22}
=190.9\ \mathrm{nm^2/min},
\]

and \(L=B/R_0=190.9\) nm. For 20 nm, \(x/L=0.105\), and the three terms of the time law give

\[
t=1.05+10.05+9.98=21.1\ \mathrm{min}.
\]

At 7.6 Torr, \(R_0=0.1\) nm/min, \(B=1.909\ \mathrm{nm^2/min}\) and \(L=19.09\) nm. The same film now has \(x/L=1.05\), and

\[
t=104.8+144.8+87.3=336.9\ \mathrm{min}.
\]

The ratio is \(336.9/21.1=16\). The local order at 20 nm is 0.55 at the higher pressure and 0.86 at the lower. This film crosses from mainly reaction-limited growth towards diffusion control as the pressure falls, so no single one of the two simple scalings applies.

After 60 min the thicknesses are 52.2 nm and 5.22 nm. Their ratio is 10, the square-root scaling at fixed time.

The 7.6 Torr case also shows the thick limit. At 100 nm, the parabolic term is \(x^2/B=5238\) min and the logarithmic correction is 272 min. Their sum, 5510 min, agrees with the full law to the digits shown.

## What distinguishes half order from first order?

Replace the reaction by \(F=k_1C_i\), keeping \(R_0\) and \(B\) the same. The flux balance gives \(C_i=C_0/(1+k_1x/D)\). Matching the initial rate requires \(k_1=R_0N/C_0\), hence \(k_1/D=2R_0/B=2/L\). The first-order rate is \(R_0/(1+2u)\), and integration gives the linear-parabolic law

\[
t_1=\frac{x}{R_0}+\frac{x^2}{B}.
\]

At equal thickness, the half-order rate divided by the first-order rate is

\[
q(u)=\frac{1+2u}{u+\sqrt{1+u^2}} .
\]

It tends to 1 at both ends. Setting its derivative to zero gives

\[
2(u+\sqrt{1+u^2})=(1+2u)\frac{u+\sqrt{1+u^2}}{\sqrt{1+u^2}},
\]

so \(2\sqrt{1+u^2}=1+2u\). Squaring gives \(4=1+4u\), hence \(u=3/4\) and \(q=5/4\). The half-order rate is at most 25% higher. For 20 nm at 760 Torr the difference is smaller: 21.1 min against 22.1 min.

A linear-parabolic law can also be fitted to the measured growth of thicker films. For dry oxidation such a fit extrapolates to a positive thickness at zero time, roughly 20 nm, which signals fast early growth. Can the half-order law produce this? Its third derivative is

\[
\frac{d^3t}{dx^3}=\frac{L^2}{B(x^2+L^2)^{3/2}}>0 .
\]

Let \(p(x)\) be a least-squares quadratic fitted to \(t(x)\) over a window away from zero. The residual \(t-p\) is orthogonal to every quadratic on the fitted points, so it must change sign three times; with fewer changes, a quadratic of matching signs would have a nonzero product with it. Let the zeros be \(x_1,x_2,x_3\). The interpolation remainder is

\[
t(x)-p(x)=\frac{t'''(\xi)}{6}(x-x_1)(x-x_2)(x-x_3)
\]

for some intermediate \(\xi\). At \(x=0\) all three factors are negative, so \(p(0)>t(0)=0\). The fit reaches zero thickness at a positive time, the opposite of the observed offset.

For 35 equally spaced thicknesses from 30 to 200 nm at 760 Torr, the fit gives \(p(0)=3.3\) min and an extrapolated initial rate of 1.14 nm/min, above the true model value of 1 nm/min. Its parabolic constant is 254 nm²/min, 33% above \(B\). In this thickness range and at this pressure, the fitted parabolic constant of a half-order reaction is thus not the diffusion-controlled value \(B=2DC_0/N\). The discrepancy shrinks when the films are thick compared with \(L\): a fit from 200 to 1000 nm at 760 Torr gives a constant 3% above \(B\), and at 7.6 Torr, where \(L\) is only 19 nm, the fit from 30 to 200 nm is already within 1% of \(B\). With constant \(k\) and \(D\), the half-order law alone does not explain the fast initial regime.

## Generalizing to finite dissociation speed

The atom balance can be kept in full. Insert \(a=2F/k_a\) into \(k_dC_i=k_ra^2+F\):

\[
C_i=\frac{4k_r}{k_dk_a^2}F^2+\frac{F}{k_d}
=\frac{F^2}{k^2}+\frac{F}{k_d}.
\]

Diffusion adds \(C_0-C_i=Fx/D\), so

\[
C_0=\frac{F^2}{k^2}+\frac{F}{D}(x+\ell),\qquad \ell=\frac{D}{k_d}.
\]

This is the earlier balance with \(x\) replaced by \(x+\ell\). Finite dissociation speed acts as an extra thickness of oxide, and the time is

\[
t_\ell(x)=t(x+\ell)-t(\ell).
\]

For \(\ell\to0\) the half-order law returns. For any fixed \(\ell>0\), a thick film needs an extra time of about \(2\ell x/B\), which eventually outgrows the logarithmic correction found above. For \(\ell\gg L\), \(dt/dx\simeq2(x+\ell)/B\), which integrates to \(t_\ell\simeq(x^2+2\ell x)/B\), the linear-parabolic law of a first-order reaction. A trial value \(\ell=10\) nm lengthens the 20 nm step at 760 Torr from 21.1 to 22.2 min.

## How far to trust the 20 nm result

The inputs are of the size expected for dry oxidation near 1000 °C, but the real linear rate depends on crystal orientation and surface preparation. The model also leaves out the additional early growth channel seen in real thin films, which is the largest of the neglected effects sized here at 760 Torr. As a rough representation, add \(1.5e^{-x/7}\) nm/min, with \(x\) in nm, to the model rate. Numerical integration of the reciprocal rate then gives 14.9 min for 20 nm at 760 Torr, 30% less than the model time. With this term included, a linear-parabolic fit from 30 to 200 nm extrapolates to only about 4 nm at zero time, not the observed offset of roughly 20 nm, so the 30% is only indicative. The pressure factor for 20 nm also depends on how the early channel responds to pressure. With the same trial term it is about 4 if the added rate does not depend on pressure, 15 if it varies as \(\sqrt P\), and 21 if it varies as \(P\). The half order itself is an assumption of the model: linear rate constants fitted to dry oxidation of silicon are usually reported to vary roughly as \(P^{0.7}\) to \(P^{0.8}\), between half and first order, and an order of 0.75 alone would give a factor \(100^{0.75}\approx32\) in the reaction-limited case. The factor 16 therefore belongs to the model and is not a furnace calibration.

Other changes, taken one at a time at 760 Torr, are smaller:

- Starting from 1 nm of native oxide reduces the time to 20.1 min.
- Raising the temperature by 10 K, with a rough activation energy of 2 eV for \(k\) and with \(D\) and \(C_0\) fixed, reduces it to 18.4 min.
- Oxygen atoms might also diffuse. If their concentration follows \(\sqrt C\) at both faces, the supply \(1-s^2\) becomes \(1-s^2+\rho(1-s)\), where \(\rho\) compares atomic with molecular transport. A trial value \(\rho=0.1\) changes the time by −0.3%.

Effects that are small at 760 Torr need not stay small at 7.6 Torr. There \(L\) is ten times shorter, so the same dissociation length \(\ell=10\) nm raises the 20 nm time from 337 to 502 min, and the pressure factor from 16 to 23. The ratio \(\rho\) varies as \(1/\sqrt P\), so a value of 0.1 at 760 Torr becomes 1 at 7.6 Torr. This shortens the low-pressure time by 17% and lowers the factor to 13.

The quasi-steady assumption is much safer. The diffusion time is of order \(x^2/D\), while the time law implies \(t\ge x^2/B\). Their ratio is therefore at most \(B/D=2C_0/N\simeq5\times10^{-6}\): the oxygen profile adjusts long before the thickness changes appreciably.
